\textbf{Student:} A resistor in the source lead is linear. So how can it drive the third-order distortion through zero?

\textbf{Lecturer:} Because the transistor has a second-order term. The resistor turns the second-order current into a voltage at the source, and the transistor mixes that voltage with the signal. The mixing yields a third-order current of its own, which can cancel the direct one. We'll find the resistance that does it.

\textbf{Student:} Then state your premises first.

\textbf{Lecturer:} The device is an n-channel symmetric double-gate FET with both gates tied together. Its body is undoped and has thickness $t_b$. The premises are:
\begin{itemize}
\item the potential $\psi$ is uniform across the body thickness, electrons obey Boltzmann statistics, and holes and fixed charge are left out;
\item the gradual-channel approximation holds, and the mobility $\mu$ is constant;
\item the drain stays in saturation, so the mobile charge at the drain end is set to zero;
\item the response is quasi-static, and displacement currents are set to zero;
\item the source resistance $R$ is linear and has the same value at all frequencies involved.
\end{itemize}
I write $\phi_t=k_BT_L/e$ for the thermal voltage at lattice temperature $T_L$, and $V$ for the electron quasi-Fermi potential along the channel. The drain current $I$ is positive into the drain.

\textbf{Student:} Where does the inversion level enter?

\textbf{Lecturer:} Through the mobile charge. Its magnitude per unit area is $Q$, and each gate insulator has capacitance $C$ per unit area. Boltzmann statistics and Gauss's law give
\begin{equation}
Q=e\,n_i t_b\,e^{(\psi-V)/\phi_t},\qquad Q=2C\,(V_G-V_{FB}-\psi),
\label{eq:charge}
\end{equation}
where $n_i$ is the intrinsic density and $V_{FB}$ the flat-band voltage. Define the inversion level $q=Q/(4C\phi_t)$. The second relation becomes $V_G-V_{FB}-\psi=2q\phi_t$. The logarithm of the first gives $\psi-V=\phi_t\ln q+\phi_t\ln[4C\phi_t/(e n_i t_b)]$. Adding the two eliminates $\psi$:
\begin{equation}
\frac{V_G-V_T-V}{\phi_t}=2q+\ln q,\qquad V_T=V_{FB}+\phi_t\ln\frac{4C\phi_t}{e\,n_i t_b}.
\label{eq:qv}
\end{equation}

\textbf{Student:} And the slope factor $n$?

\textbf{Lecturer:} It is 1 here. In \eqref{eq:qv} the charge depends on $V_G-V$ alone, so raising the gate does the same as lowering the source by the same amount. The gate transconductance therefore equals the source transconductance $g_{ms}=-\partial I/\partial V_S$.

\textbf{Student:} Now the current.

\textbf{Lecturer:} With channel width $W$ and length $L$, drift and diffusion together give $I=\mu WQ\,dV/dx$, and $I$ is the same at every $x$. At fixed $V_G$, \eqref{eq:qv} gives $dV=-\phi_t(2+1/q)\,dq$. Integrating from source to drain, with $q$ at the source end and zero at the drain end,
\begin{equation}
I=\frac{\mu W}{L}\int_{V_S}^{V_D}Q\,dV
=I_0\int_0^{q}(2q'+1)\,dq'=I_0\,(q^2+q),\qquad I_0=4\mu C\phi_t^2\frac{W}{L}.
\label{eq:current}
\end{equation}
From here on, $q$ means the value at the source end.

\textbf{Student:} For large $q$ that looks like a square law. A square law has no cubic term, so isn't the null already there?

\textbf{Lecturer:} Let's differentiate. Write $y=(V_G-V_S-V_T)/\phi_t=2q+\ln q$, so that $dq/dy=q/(1+2q)$. By the chain rule,
\begin{align}
\frac{d(I/I_0)}{dy}&=(2q+1)\frac{q}{1+2q}=q,\nonumber\\
\frac{d^2(I/I_0)}{dy^2}&=\frac{q}{1+2q},\nonumber\\
\frac{d^3(I/I_0)}{dy^3}&=\frac{1}{(1+2q)^2}\,\frac{q}{1+2q}=\frac{q}{(1+2q)^3}.
\label{eq:derivs}
\end{align}
The third derivative is positive for every finite $q>0$. It tends to zero at large $q$ but does not cross it.

\textbf{Student:} Turn that into an intercept, and say what convention you use.

\textbf{Lecturer:} Let $u$ be the change in gate-to-source voltage and $i$ the change in current. Up to third order, $i=a_1u+a_2u^2+a_3u^3$. Taylor's theorem divides the derivatives by factorials:
\begin{equation}
a_1=\frac{I_0q}{\phi_t}=g_{ms},\qquad
a_2=\frac{I_0q}{2\phi_t^2(1+2q)},\qquad
a_3=\frac{I_0q}{6\phi_t^3(1+2q)^3}.
\label{eq:a}
\end{equation}
Apply two tones of equal peak amplitude $A$, so $u=A(\cos\theta_1+\cos\theta_2)$ with $\theta_k=\omega_kt$. Then $u^3/A^3$ contains $3\cos^2\theta_1\cos\theta_2$, whose part at $2\omega_1-\omega_2$ has amplitude $\frac34$. The intercept amplitude $A_{IP3}$ is where the leading terms $|a_1|A$ and $\frac34|a_3|A^3$, extrapolated, are equal:
\begin{equation}
A_{IP3}=\sqrt{\frac43\left|\frac{a_1}{a_3}\right|}=\sqrt8\,\phi_t\,(1+2q)^{3/2}.
\label{eq:bare}
\end{equation}
This is finite at every finite $q$, so the bare transistor has no null.

\textbf{Student:} Fine. Put the resistor in.

\textbf{Lecturer:} Connect $R$ from the source to ground. If the gate voltage changes by $v$, the source rises by $Ri$, and
\begin{equation}
u=v-Ri.
\label{eq:loop}
\end{equation}
We want $i=b_1v+b_2v^2+b_3v^3$ up to third order. Let $T=a_1R=g_{ms}R$. Because $v=u+Ri(u)$ has slope $1+T>0$ at the operating point, it can be inverted there, and the series exists. Substituting it into \eqref{eq:loop},
\begin{equation}
u=(1-Rb_1)v-Rb_2v^2-Rb_3v^3.
\label{eq:u}
\end{equation}
Now put this into $i=a_1u+a_2u^2+a_3u^3$ and compare powers of $v$. First order reads $b_1=a_1(1-Rb_1)$, hence
\begin{equation}
b_1=\frac{a_1}{1+T},\qquad 1-Rb_1=\frac1{1+T}.
\label{eq:b1}
\end{equation}
Second order reads $b_2=-Tb_2+a_2/(1+T)^2$, hence
\begin{equation}
b_2=\frac{a_2}{(1+T)^3}.
\label{eq:b2}
\end{equation}

\textbf{Student:} So far everything merely shrinks.

\textbf{Lecturer:} Third order is different, because $a_2u^2$ contains the cross product of the first- and second-order parts of $u$:
\begin{equation}
b_3=-Tb_3+2a_2\,\frac{1}{1+T}\,(-Rb_2)+\frac{a_3}{(1+T)^3}.
\label{eq:third}
\end{equation}
Insert \eqref{eq:b2} and divide by $1+T$:
\begin{equation}
b_3=\frac{a_3(1+T)-2a_2^2R}{(1+T)^5}.
\label{eq:b3}
\end{equation}
The feedback term is negative whatever the sign of $a_2$. Since $a_3$ is positive here, the two terms can cancel.

\textbf{Student:} Can they cancel at any inversion level, or just at a lucky one?

\textbf{Lecturer:} Use \eqref{eq:a} to compare the two terms:
\begin{equation}
\frac{2a_2^2R}{a_3}
=2\,\frac{I_0^2q^2}{4\phi_t^4(1+2q)^2}\,\frac{6\phi_t^3(1+2q)^3}{I_0q}\,R
=3(1+2q)\,\frac{I_0q}{\phi_t}R=3(1+2q)T.
\label{eq:ratio}
\end{equation}
The numerator of \eqref{eq:b3} is then $a_3[1+T-3(1+2q)T]$, and
\begin{equation}
b_3=a_3\,\frac{1-(2+6q)T}{(1+T)^5}.
\label{eq:b3q}
\end{equation}
Since $a_3>0$, the coefficient vanishes if and only if
\begin{equation}
\boxed{\,g_{ms}R=\frac{1}{2+6q}\,}
\label{eq:null}
\end{equation}
The right side is positive for every $q>0$, so each inversion level has exactly one resistance that gives the null. Below it $b_3$ is positive, and above it $b_3$ is negative.

\textbf{Student:} You expanded twice and matched coefficients. I'd trust it more if it came out without the $b$'s.

\textbf{Lecturer:} Then treat the transistor and resistor as one element. With $r=RI_0/\phi_t$, we have $T=rq$, and the gate voltage obeys
\begin{equation}
\frac{V_G-V_T}{\phi_t}=2q+\ln q+r(q^2+q).
\label{eq:whole}
\end{equation}
Call the left side $z$. Then $dz/dq=(1+2q)(1+rq)/q$, and successive derivatives of $I/I_0=q^2+q$ are
\begin{align}
\frac{d(I/I_0)}{dz}&=\frac{q}{1+rq},\nonumber\\
\frac{d^2(I/I_0)}{dz^2}&=\frac{q}{(1+2q)(1+rq)^3},\nonumber\\
\frac{d^3(I/I_0)}{dz^3}&=\frac{q\,[1+rq-3rq(1+2q)]}{(1+2q)^3(1+rq)^5}.
\label{eq:direct}
\end{align}
The bracket is $1-(2+6q)rq$, which is \eqref{eq:null} again.

\textbf{Student:} But a resistor on a chip is fixed. I can't choose a new one for every bias.

\textbf{Lecturer:} Then choose the bias. With $r$ fixed, \eqref{eq:null} becomes $6rq^2+2rq-1=0$. Its one positive root is
\begin{equation}
q=\frac{1}{6}\left(\sqrt{1+\frac6r}-1\right).
\label{eq:bias}
\end{equation}
So every positive $R$ has one inversion level at which it produces the null.

\textbf{Student:} What does it cost me in gain and in voltage?

\textbf{Lecturer:} Insert \eqref{eq:null} into \eqref{eq:b1}, and use $RI/\phi_t=T(1+q)$ for the dc drop:
\begin{equation}
\frac{b_1}{a_1}=\frac{2+6q}{3+6q},\qquad \frac{RI}{\phi_t}=\frac{1+q}{2+6q}.
\label{eq:cost}
\end{equation}
The transconductance ratio rises from $2/3$ in the weak-inversion limit $q\to0$ towards 1 at large $q$. The dc drop falls from $\phi_t/2$ towards $\phi_t/6$. The second-order coefficient \eqref{eq:b2} stays positive at the null.

\textbf{Student:} In a radio-frequency circuit, which signals have to see the resistor? Just the two tones?

\textbf{Lecturer:} The second-order ones too. The cancelling term comes from multiplying $v$ by the source voltage proportional to $v^2$. Two parts of $(\cos\theta_1+\cos\theta_2)^2$ matter, namely $\frac12\cos2\theta_1$ and $\cos(\theta_1-\theta_2)$:
\begin{align}
\tfrac12\cos2\theta_1\cos\theta_2&=\tfrac14\cos(2\theta_1-\theta_2)+\tfrac14\cos(2\theta_1+\theta_2),\nonumber\\
\cos(\theta_1-\theta_2)\cos\theta_1&=\tfrac12\cos(2\theta_1-\theta_2)+\tfrac12\cos\theta_2.
\label{eq:mix}
\end{align}
One third of the cancelling term therefore comes through the second harmonic, and two thirds through the difference frequency. That is why the premise of one $R$ at all these frequencies is needed.

\textbf{Student:} And at the null the intermodulation is gone?

\textbf{Lecturer:} Its part proportional to $A^3$ is gone. Terms of fifth and higher odd order can still contribute at $2\omega_1-\omega_2$. Away from the null, the intercept referred to the gate voltage $v$ follows from $b_1$ and $b_3$:
\begin{equation}
A_{IP3}=\sqrt{\frac43\left|\frac{b_1}{b_3}\right|}
=\sqrt8\,\phi_t\,(1+2q)^{3/2}\,\frac{(1+T)^2}{\sqrt{|1-(2+6q)T|}}.
\label{eq:ip3}
\end{equation}
It reduces to \eqref{eq:bare} at $T=0$ and diverges at the null.

\textbf{Student:} Give me ohms.

\textbf{Lecturer:} Take a model double-gate FET at 300 K, where $\phi_t=25.9$ mV. I assume a mobility of 200 cm$^2$/(V\,s), an insulator capacitance of 0.02 F/m$^2$ per gate, and $W/L=100$. Equation \eqref{eq:current} gives $I_0=0.107$ mA. For three chosen inversion levels, \eqref{eq:null} gives:

\begin{center}
\begin{tabular}{ccccc}
$q$ & $I$ (mA) & $g_{ms}$ (mA/V) & $g_{ms}R$ & $R$ ($\Omega$)\\
\hline
0.1 & 0.0118 & 0.414 & 0.385 & 930\\
1 & 0.214 & 4.14 & 0.125 & 30.2\\
10 & 11.8 & 41.4 & 0.0161 & 0.390
\end{tabular}
\end{center}

\textbf{Student:} Take the middle row. What if I miss the resistance by a factor of two?

\textbf{Lecturer:} Readjust the gate bias each time to hold $q=1$. With no resistor, \eqref{eq:bare} gives an intercept amplitude of 380 mV. With half the null resistance, the bracket $1-(2+6q)T$ is $1/2$, and \eqref{eq:ip3} gives 607 mV. With twice the null resistance, the bracket is $-1$, and the result is 594 mV. The third-order coefficient has changed sign between these two resistances, and it passes through zero at $R=30.2\ \Omega$. There the dc drop across the resistor is 6.46 mV, and the transconductance is 0.889 times its value without the resistor.